# Why mapping wide-gap interface traps takes n-type and p-type capacitors: a program that tests the result

```python
"""Why n-type and p-type wide-gap MOS capacitors are both needed in the dark.

Result under test: a trap at depth x below the conduction edge emits electrons
at nu_n*exp(-x/kT); at height y above the valence edge it emits holes at
nu_p*exp(-y/kT). With no minority carriers, an n-type sample maps only
  kT*ln(a*nu_n/omega) < x < kT*ln(nu_n*t),   arctan(a)/a = 1/2,
and a p-type sample only the matching range of y with nu_p.
nu = cross-section * mean speed * effective density of states,
omega = fast angular frequency, t = slow dwell time.
Energies are in eV and effective masses in units of m0; other internal
quantities are in SI units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags

q, hbar, m0 = sc.e, sc.hbar, sc.m_e
# Rough parameters in the regime of 4H-SiC
gap, T_room, T_hot = 3.3, 300.0, 600.0
mass_n, valleys, mass_p = 0.4, 3, 1.0
sigma_n, sigma_p = 1e-20, 1e-19            # m^2
doping, trap_density = 1e22, 1e16          # m^-3, m^-2 eV^-1
dwell, frequency = 10.0, 1e6
omega = 2 * np.pi * frequency
eps_s, eps_ox = 9.7 * sc.epsilon_0, 3.9 * sc.epsilon_0


def thermal_energy(T):
    return sc.k * T / q


def band(mass, count, T):
    """Effective density of states and mean thermal speed."""
    density = 2 * count * (mass * m0 * sc.k * T / (2 * np.pi * hbar**2))**1.5
    speed = np.sqrt(8 * sc.k * T / (np.pi * mass * m0))
    return density, speed


def prefactors(T):
    Nc, vn = band(mass_n, valleys, T)
    Nv, vp = band(mass_p, 1, T)
    return sigma_n * vn * Nc, sigma_p * vp * Nv


half_root = brentq(lambda a: np.arctan(a) / a - 0.5, 0.5, 10)


def window(nu, T):
    kT_here = thermal_energy(T)
    return (kT_here * np.log(half_root * nu / omega),
            kT_here * np.log(nu * dwell))


kT = thermal_energy(T_room)
Nc, vn = band(mass_n, valleys, T_room)
Nv, vp = band(mass_p, 1, T_room)
nu_n, nu_p = prefactors(T_room)
n_fast, n_slow = window(nu_n, T_room)
p_fast, p_slow = window(nu_p, T_room)


# Test: emission from detailed balance, with band integrals done numerically
def carrier_density(mass, count, fermi_depth):
    states = (count * 8 * np.sqrt(2) * np.pi * (mass * m0)**1.5 / sc.h**3
              * (sc.k * T_room)**1.5)
    integral = quad(lambda u: np.sqrt(u) / (1 + np.exp(u + fermi_depth / kT)),
                    0, 60, epsabs=0, epsrel=1e-9, limit=200)[0]
    return states * integral


def average_speed(mass):
    top = quad(lambda u: u * np.exp(-u), 0, 60)[0]
    bottom = quad(lambda u: np.sqrt(u) * np.exp(-u), 0, 60)[0]
    return np.sqrt(2 * sc.k * T_room / (mass * m0)) * top / bottom


for mass, count, sigma, nu in ((mass_n, valleys, sigma_n, nu_n),
                               (mass_p, 1, sigma_p, nu_p)):
    for fermi_depth in (0.3, 0.6):
        for trap_depth in (0.4, 0.5):
            holding = 1 / (1 + np.exp((fermi_depth - trap_depth) / kT))
            capture = (sigma * average_speed(mass)
                       * carrier_density(mass, count, fermi_depth))
            balanced = capture * (1 - holding) / holding
            assert abs(balanced / (nu * np.exp(-trap_depth / kT)) - 1) < 1e-4

# Test: full rate equation over the whole gap after majority carriers leave
depth = np.linspace(0, gap, 661)
emit_n = nu_n * np.exp(-depth / kT)
emit_p = nu_p * np.exp(-(gap - depth) / kT)


def integral_over_gap(values):
    return np.sum((values[1:] + values[:-1]) / 2 * np.diff(depth))


def evolve(start, holes):
    hole_capture = sigma_p * vp * holes
    jacobian = diags(-(emit_n + emit_p + hole_capture), format="csc")
    run = solve_ivp(
        lambda time, f: emit_p * (1 - f) - (emit_n + hole_capture) * f,
        (0, dwell), np.full(depth.size, start), method="Radau",
        jac=jacobian, rtol=1e-6, atol=1e-8)
    assert run.success
    return run.y[:, -1]


f_ntype = evolve(1.0, 0.0)
f_ptype = evolve(0.0, 0.0)
emptied_n = integral_over_gap(1 - f_ntype)
filled_p = integral_over_gap(f_ptype)
assert abs(emptied_n - kT * (np.log(nu_n * dwell) + np.euler_gamma)) < 5e-4
assert abs(filled_p - kT * (np.log(nu_p * dwell) + np.euler_gamma)) < 5e-4
assert np.max(np.abs(1 - f_ntype[depth > gap / 2])) < 1e-5
assert np.max(np.abs(f_ptype[depth < gap / 2])) < 1e-5

# Test of cause: the same n-type traps do empty when holes are supplied
added_holes = 1e23
f_holes = evolve(1.0, added_holes)
emptied_holes = integral_over_gap(1 - f_holes)
expected_holes = gap - kT * np.log(1 + Nv / added_holes)
assert abs(emptied_holes - expected_holes) < 1e-3

# Test: endless wait with both carrier densities held at zero
endless_depth = gap / 2 + kT / 2 * np.log(nu_n / nu_p)
assert abs(integral_over_gap(emit_n / (emit_n + emit_p)) - endless_depth) < 1e-4

# Test: in-phase response of a uniform trap density, stepped in time (tau = 1)
energy = np.linspace(-14, 14, 281)         # (E - Fermi level)/kT
release = np.exp(energy)
occupation = 1 / (1 + release)
steps, periods, amplitude = 2000, 7, 0.01
dt = 2 * np.pi / half_root / steps
in_phase = 0.0
for step in range(steps * periods):
    gain = np.exp(amplitude * np.sin(half_root * (step + 0.5) * dt))
    total = gain + release
    target = gain / total
    occupation = target + (occupation - target) * np.exp(-total * dt)
    if step >= steps * (periods - 1):
        charge = np.sum(occupation) * (energy[1] - energy[0])
        in_phase += 2 * charge * np.sin(half_root * (step + 1) * dt) / steps
in_phase /= amplitude
assert abs(in_phase - 0.5) < 4e-3          # time-step error is below 1e-4


# Minority supply: thermal generation through the interface traps at p = 0.
# Holes kept at the interface slow it, so the supply time is a lower bound.
def generation_per_density(T, Eg):
    a, b = prefactors(T)
    kT_here = thermal_energy(T)
    return np.pi / 2 * kT_here * np.sqrt(a * b) * np.exp(-Eg / (2 * kT_here))


def supply_time(T, Eg):
    fast, slow = window(prefactors(T)[1], T)
    return (slow - fast) / generation_per_density(T, Eg)


pair_rate = integral_over_gap(emit_n * emit_p / (emit_n + emit_p))
assert abs(pair_rate / generation_per_density(T_room, gap) - 1) < 1e-4
control_gap = 1.1
time_wide = supply_time(T_room, gap)
time_control = supply_time(T_room, control_gap)
assert time_wide > 1e6 * dwell and time_control < dwell
assert n_slow + p_slow < gap and n_slow > control_gap / 2

# A trap near the valence edge, seen from an n-type sample
height = 0.5
assert p_fast < height < p_slow
low_emit_n = nu_n * np.exp(-(gap - height) / kT)
low_emit_p = nu_p * np.exp(-height / kT)

# Hot measurement, gap held fixed
hot_n, hot_p = prefactors(T_hot)
hot_n_window, hot_p_window = window(hot_n, T_hot), window(hot_p, T_hot)
T_midgap = brentq(lambda T: window(prefactors(T)[0], T)[1] - gap / 2, 300, 1500)

# Sizes of neglected effects for a surface band bending equal to the gap;
# deep depletion can exceed this bending
field = np.sqrt(2 * q * doping * gap / eps_s)
width = np.sqrt(2 * eps_s * gap / (q * doping))
oxide_field = (eps_s * field + q * trap_density * gap) / eps_ox
barrier_drop = np.sqrt(q * field / (np.pi * eps_s))
tunnel_exponent = (4 * np.sqrt(2 * mass_n * m0) * (gap * q)**1.5
                   / (3 * q * hbar * field))
boltzmann_error = 1 - (carrier_density(mass_n, valleys, n_fast)
                       / (Nc * np.exp(-n_fast / kT)))
normal_mass = 0.33
mass_shift = kT * np.log(np.sqrt(mass_n / normal_mass))
oxide_barrier, oxide_mass, attempt_time = 2.7, 0.4, 1e-10
decay = np.sqrt(2 * oxide_mass * m0 * oxide_barrier * q) / hbar
oxide_reach = np.log(dwell / attempt_time) / (2 * decay)
n_intrinsic = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT))
bulk_lifetime = 1e-6
bulk_time = (trap_density * (p_slow - p_fast)
             / (n_intrinsic * width / bulk_lifetime))
acceptor_depth = 0.2
acceptor_rate = nu_p * np.exp(-acceptor_depth / kT)
N1 = Nv / 4 * np.exp(-acceptor_depth / kT)
ionized = (-N1 + np.sqrt(N1**2 + 4 * N1 * doping)) / (2 * doping)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Gap", gap, "eV")
show("Thermal energy at 300 K", kT, "eV")
show("Cross-section, electrons", sigma_n * 1e4, "cm2")
show("Cross-section, holes", sigma_p * 1e4, "cm2")
show("Nc", Nc * 1e-6, "cm^-3")
show("Nv", Nv * 1e-6, "cm^-3")
show("Mean electron speed", vn * 100, "cm/s")
show("Mean hole speed", vp * 100, "cm/s")
show("nu_n", nu_n, "1/s")
show("nu_p", nu_p, "1/s")
show("Signal frequency", frequency, "Hz")
show("Slow dwell", dwell, "s")
show("Half-response root a", half_root)
show("Simulated in-phase response at a", in_phase)
print(f"n-type window below Ec: {n_fast:.3f} to {n_slow:.3f} eV")
print(f"p-type window above Ev: {p_fast:.3f} to {p_slow:.3f} eV")
show("Blind middle between slow edges", gap - n_slow - p_slow, "eV")
show("Emptied width, n-type, rate equation", emptied_n, "eV")
show("Filled width, p-type, rate equation", filled_p, "eV")
show("Endless-wait depth below Ec, no holes", endless_depth, "eV")
show("Added hole density in cause test", added_holes * 1e-6, "cm^-3")
show("Emptied width with added holes", emptied_holes, "eV")
show("Example trap height above Ev", height, "eV")
show("  its electron emission time to Ec", 1 / low_emit_n, "s")
show("  its hole emission time to Ev", 1 / low_emit_p, "s")
show("  its largest empty share, no holes",
     low_emit_n / (low_emit_n + low_emit_p))
show("  its capture time with added holes",
     1 / (sigma_p * vp * added_holes), "s")
show("Intrinsic density", n_intrinsic * 1e-6, "cm^-3")
show("Hole supply time via interface traps, lower bound", time_wide, "s")
show("Same, control gap of 1.1 eV", time_control, "s")
print(f"600 K n-type window: {hot_n_window[0]:.3f} to {hot_n_window[1]:.3f} eV")
print(f"600 K p-type window: {hot_p_window[0]:.3f} to {hot_p_window[1]:.3f} eV")
show("600 K hole supply time, lower bound", supply_time(T_hot, gap), "s")
show("Temperature for n-type slow edge at midgap, hole emission ignored",
     T_midgap, "K")
show("Edge shift per decade of cross-section", kT * np.log(10), "eV")
show("Edge shift for trap degeneracy 2", kT * np.log(2), "eV")
show("Edge shift from anisotropic mass", mass_shift, "eV")
show("Boltzmann relative error at fast edge", boltzmann_error)
show("Doping", doping * 1e-6, "cm^-3")
show("Trap density", trap_density * 1e-4, "cm^-2 eV^-1")
show("Depletion width, bending = gap", width * 1e9, "nm")
show("Semiconductor field, bending = gap", field * 1e-8, "MV/cm")
show("Oxide field, bending = gap, all traps charged", oxide_field * 1e-8, "MV/cm")
show("Coulomb-trap barrier lowering, bending = gap", barrier_drop, "eV")
show("Band-to-band tunnelling exponent", tunnel_exponent)
show("Oxide depth reached by tunnelling in dwell", oxide_reach * 1e9, "nm")
show("Assumed bulk generation lifetime", bulk_lifetime, "s")
show("Hole supply time via bulk", bulk_time, "s")
show("Assumed acceptor depth", acceptor_depth, "eV")
show("Acceptor hole emission rate", acceptor_rate, "1/s")
show("Fast angular frequency", omega, "1/s")
show("Ionized acceptor share in bulk", ionized)
print("OK")
```

Output:

```
Gap: 3.3 eV
Thermal energy at 300 K: 0.02585 eV
Cross-section, electrons: 1e-16 cm2
Cross-section, holes: 1e-15 cm2
Nc: 1.905e+19 cm^-3
Nv: 2.509e+19 cm^-3
Mean electron speed: 1.701e+07 cm/s
Mean hole speed: 1.076e+07 cm/s
nu_n: 3.24e+10 1/s
nu_p: 2.7e+11 1/s
Signal frequency: 1e+06 Hz
Slow dwell: 10 s
Half-response root a: 2.331
Simulated in-phase response at a: 0.5
n-type window below Ec: 0.243 to 0.685 eV
p-type window above Ev: 0.298 to 0.740 eV
Blind middle between slow edges: 1.875 eV
Emptied width, n-type, rate equation: 0.7001 eV
Filled width, p-type, rate equation: 0.7549 eV
Endless-wait depth below Ec, no holes: 1.623 eV
Added hole density in cause test: 1e+17 cm^-3
Emptied width with added holes: 3.157 eV
Example trap height above Ev: 0.5 eV
  its electron emission time to Ec: 3.368e+36 s
  its hole emission time to Ev: 0.0009295 s
  its largest empty share, no holes: 2.76e-40
  its capture time with added holes: 9.293e-10 s
Intrinsic density: 4.177e-09 cm^-3
Hole supply time via interface traps, lower bound: 6.094e+17 s
Same, control gap of 1.1 eV: 0.2022 s
600 K n-type window: 0.557 to 1.442 eV
600 K p-type window: 0.667 to 1.552 eV
600 K hole supply time, lower bound: 2106 s
Temperature for n-type slow edge at midgap, hole emission ignored: 680.4 K
Edge shift per decade of cross-section: 0.05953 eV
Edge shift for trap degeneracy 2: 0.01792 eV
Edge shift from anisotropic mass: 0.002487 eV
Boltzmann relative error at fast edge: 2.941e-05
Doping: 1e+16 cm^-3
Trap density: 1e+12 cm^-2 eV^-1
Depletion width, bending = gap: 594.8 nm
Semiconductor field, bending = gap: 0.111 MV/cm
Oxide field, bending = gap, all traps charged: 1.807 MV/cm
Coulomb-trap barrier lowering, bending = gap: 0.08117 eV
Band-to-band tunnelling exponent: 2334
Oxide depth reached by tunnelling in dwell: 2.379 nm
Assumed bulk generation lifetime: 1e-06 s
Hole supply time via bulk: 1.78e+18 s
Assumed acceptor depth: 0.2 eV
Acceptor hole emission rate: 1.179e+08 1/s
Fast angular frequency: 6.283e+06 1/s
Ionized acceptor share in bulk: 0.404
OK
```
